# Nitrogen Dependence of Magnesium Formation Energy in GaN Capped by Mg3N2: a program that tests the result

```python
"""
Result under test: for GaN in equilibrium with Mg3N2, the formation energy of
Mg on a Ga site changes by -1/3 of any change in the nitrogen chemical
potential mu_N, at fixed temperature and Fermi level.
Energies in eV; chemical potentials relative to the elements.
H_GAN, H_MG3N2: formation energies per formula unit.
D_SWAP: energy of replacing Ga by Mg (neutral), both elements at reference.
E_F: Fermi level above the valence-band edge.
With a floating Fermi level the slope for Mg- follows from charge neutrality.
All material parameters are rough typical values, not computed here.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, linprog, minimize_scalar
from scipy.special import gammaln

T = 1300.0
KT = const.k * T / const.e
H_GAN, H_MG3N2, D_SWAP = -1.2, -4.8, 0.8
LEVEL = 0.2            # acceptor level above the valence-band edge
GAP = 2.9              # gap at growth temperature
M_E, M_H = 0.2, 1.5    # density-of-states masses / electron mass
SITES = 4.4e22         # Ga sites (= N sites) per cm3
E_VAC = -0.5           # N vacancy (3+), E_F = 0, mu_N = H_GAN
EPS_R = 9.0            # static relative permittivity


def formation_neutral(mu_n):
    """Derived formula for neutral Mg on Ga at the Mg3N2 limit."""
    return D_SWAP + H_GAN - H_MG3N2 / 3 - mu_n / 3


# ---- phase limits by linear programming --------------------------------
def lowest_formation(mu_n, h_nitride):
    """Minimize D + mu_Ga - mu_Mg over all allowed mu_Ga, mu_Mg."""
    res = linprog([1.0, -1.0], A_ub=[[0.0, 3.0]],
                  b_ub=[h_nitride - 2 * mu_n],
                  A_eq=[[1.0, 0.0]], b_eq=[H_GAN - mu_n],
                  bounds=[(None, 1e-12), (None, 0.0)], method="highs")
    assert res.status == 0
    return D_SWAP + res.fun


for mu in np.linspace(H_GAN, 0.0, 7):
    assert abs(lowest_formation(mu, H_MG3N2) - formation_neutral(mu)) < 1e-8
slope_lp = (lowest_formation(0.0, H_MG3N2)
            - lowest_formation(H_GAN, H_MG3N2)) / (-H_GAN)
assert abs(slope_lp + 1 / 3) < 1e-8

# A weakly bound nitride: Mg metal is the cap at low mu_N.
H_WEAK = -2.0
slope_metal = (lowest_formation(-1.05, H_WEAK)
               - lowest_formation(-1.15, H_WEAK)) / 0.10
slope_weak_nitride = (lowest_formation(-0.1, H_WEAK)
                      - lowest_formation(-0.9, H_WEAK)) / 0.8
assert abs(slope_metal + 1) < 1e-7
assert abs(slope_weak_nitride + 1 / 3) < 1e-7

# ---- atom balance -------------------------------------------------------
# Columns: Mg3N2 and N atom; rows: Mg and N.
supply = np.array([[3.0, 0.0], [2.0, 1.0]])
nitride_used, n_used = np.linalg.solve(supply, [1.0, 1.0])
_, n_used_vacancy = np.linalg.solve(supply, [3.0, 2.0])
assert abs(n_used - 1 / 3) < 1e-12 and abs(n_used_vacancy) < 1e-12


# ---- fixed Ga and Mg, open only to nitrogen -----------------------------
def dissolved_mg(mu_n, total_mg, ga=1e10):
    """Number of dissolved Mg that minimizes the grand potential."""
    def grand_potential(log_n):
        n = np.exp(log_n)
        nitride = (total_mg - n) / 3
        energy = (ga + n) * H_GAN + n * D_SWAP + nitride * H_MG3N2
        nitrogen = ga + n + 2 * nitride
        entropy = gammaln(ga + n + 1) - gammaln(ga + 1) - gammaln(n + 1)
        return energy - mu_n * nitrogen - KT * entropy
    res = minimize_scalar(grand_potential, method="bounded",
                          bounds=(np.log(10.0), np.log(total_mg)),
                          options={"xatol": 1e-9})
    return np.exp(res.x), np.exp(res.x) / (ga + np.exp(res.x))


_, x_poor = dissolved_mg(H_GAN, 1e6)
_, x_rich = dissolved_mg(0.0, 1e6)
slope_closed = -KT * np.log(x_rich / x_poor) / (-H_GAN)
assert abs(slope_closed + 1 / 3) < 2e-4
assert abs(-KT * np.log(x_poor) - formation_neutral(H_GAN)) < 1e-3
assert abs(-KT * np.log(x_rich) - formation_neutral(0.0)) < 1e-3
# Too little Mg for a precipitate: everything dissolves at any mu_N.
for mu in (H_GAN, 0.0):
    assert abs(dissolved_mg(mu, 1e3)[0] / 1e3 - 1) < 1e-3


# ---- nitrogen gas -------------------------------------------------------
def mu_n_gas(pressure):
    """Half the ideal-gas potential of N2, relative to N2 at 0 K."""
    mass = 28.0 * const.atomic_mass
    theta_rot, theta_vib = 2.9, 3400.0
    trans = (2 * np.pi * mass * const.k * T / const.h**2) ** 1.5
    q = trans * const.k * T / pressure * T / (2 * theta_rot)
    q /= 1 - np.exp(-theta_vib / T)
    return -0.5 * KT * np.log(q)


d_mu = mu_n_gas(1e6) - mu_n_gas(1e5)
MU_MID = H_GAN / 2
gain_neutral = (dissolved_mg(MU_MID + d_mu, 1e6)[1]
                / dissolved_mg(MU_MID, 1e6)[1])
assert abs(gain_neutral / 10 ** (1 / 6) - 1) < 2e-3

# ---- charge neutrality --------------------------------------------------
band = 2 * (2 * np.pi * const.m_e * const.k * T / const.h**2) ** 1.5 * 1e-6
N_C, N_V = band * M_E**1.5, band * M_H**1.5


def fermi_integral(eta):
    """Normalized Fermi-Dirac integral of order 1/2 for eta <= 0."""
    z = np.exp(eta)
    val = quad(lambda t: 2 * t * t / (np.exp(t * t) + z), 0, 7,
               epsabs=1e-13, epsrel=1e-11)[0]
    return 2 / np.sqrt(np.pi) * z * val


def solve_neutrality(mu_n, donors=(), acceptor_shift=0.0):
    """donors: (charge, energy at E_F=0 and mu_N=H_GAN, slope in mu_N)."""
    e_acc = formation_neutral(mu_n) + LEVEL + acceptor_shift

    def densities(ef):
        p = N_V * fermi_integral(-ef / KT)
        n = N_C * fermi_integral((ef - GAP) / KT)
        acc = SITES * np.exp(-(e_acc - ef) / KT)
        don = [SITES * np.exp(-(e + s * (mu_n - H_GAN) + q * ef) / KT)
               for q, e, s in donors]
        return p, n, acc, don

    def charge(ef):
        p, n, acc, don = densities(ef)
        return p - n - acc + sum(d[0] * c for d, c in zip(donors, don))

    ef = brentq(charge, 0.0, GAP, xtol=1e-14, rtol=1e-14)
    return (ef, e_acc - ef) + densities(ef)


def slope_numeric(mu_n, donors=(), shift=0.0, h=2e-3):
    up = solve_neutrality(mu_n + h, donors, shift)[1]
    down = solve_neutrality(mu_n - h, donors, shift)[1]
    return (up - down) / (2 * h)


def slope_formula(mu_n, donors=(), shift=0.0):
    _, _, p, n, acc, don = solve_neutrality(mu_n, donors, shift)
    top = acc / 3 + sum(d[0] * c * d[2] for d, c in zip(donors, don))
    bottom = p + n + acc + sum(d[0]**2 * c for d, c in zip(donors, don))
    return -1 / 3 + top / bottom


VACANCY = ((3, E_VAC, 1.0),)
MANY_VACANCIES = ((3, -3.0, 1.0),)
HYDROGEN = ((1, -0.5, 0.0),)
for donors in ((), VACANCY, MANY_VACANCIES, HYDROGEN):
    for mu in (H_GAN, MU_MID):
        assert abs(slope_numeric(mu, donors)
                   - slope_formula(mu, donors)) < 2e-3

# Raising the Mg formation energy removes Mg- from the charge balance.
SHIFT_MIXED, SHIFT_INTRINSIC = 2.0, 4.0


def mg_per_carrier(shift):
    _, _, p, n, acc, _ = solve_neutrality(H_GAN, (), shift)
    return acc / (p + n)


ratio_mixed = mg_per_carrier(SHIFT_MIXED)
ratio_intrinsic = mg_per_carrier(SHIFT_INTRINSIC)
slope_mixed = slope_numeric(H_GAN, (), SHIFT_MIXED)
slope_mixed_formula = slope_formula(H_GAN, (), SHIFT_MIXED)
slope_intrinsic = slope_numeric(H_GAN, (), SHIFT_INTRINSIC)
assert abs(slope_mixed - slope_mixed_formula) < 2e-3
assert ratio_intrinsic < 1e-3
assert abs(slope_intrinsic + 1 / 3) < 2e-3

slope_holes = slope_numeric(H_GAN)
slope_hydrogen = slope_numeric(H_GAN, HYDROGEN)
slope_vac_limit = slope_numeric(H_GAN, MANY_VACANCIES)
assert abs(slope_holes + 1 / 6) < 2e-3
assert abs(slope_hydrogen + 1 / 6) < 2e-3
assert abs(slope_vac_limit) < 2e-3
gain_holes = (solve_neutrality(H_GAN + d_mu)[4]
              / solve_neutrality(H_GAN)[4])
assert abs(gain_holes / 10 ** (1 / 12) - 1) < 5e-3

# ---- sizes of neglected effects -----------------------------------------
ef, e_charged, p, n, acc, _ = solve_neutrality(H_GAN)
degeneracy = 1 - p / (N_V * np.exp(-ef / KT))
neutral_mg = 4 * SITES * np.exp(-formation_neutral(H_GAN) / KT)
eps = EPS_R * const.epsilon_0
screen = np.sqrt(eps * KT / (const.e * (p + n + acc) * 1e6))
screen_shift = const.e / (8 * np.pi * eps * screen)
THETA = 450.0
vib_atom = 3 * KT * np.log(2 * np.sinh(THETA / (2 * T)))
vib_mismatch = 5 / 3 * 3 * KT * np.log(1.1)
compression = 9e5 * (1e-6 / SITES) / const.e

# ---- output -------------------------------------------------------------
print(f"Temperature {T:.0f} K, kT = {KT:.4f} eV")
print(f"H(GaN) = {H_GAN:.1f} eV, H(Mg3N2) = {H_MG3N2:.1f} eV per formula")
print(f"Swap energy D = {D_SWAP:.1f} eV, acceptor level {LEVEL:.1f} eV")
print(f"Gap {GAP:.1f} eV, masses: electron {M_E:.1f}, hole {M_H:.1f} m_e")
print(f"Ga site density {SITES:.1e} cm^-3, permittivity {EPS_R:.0f}")
print(f"N vacancy 3+ energy, E_F=0, Ga-rich: {E_VAC:.1f} eV")
for name, mu in (("Ga-rich", H_GAN), ("middle", MU_MID), ("N-rich", 0.0)):
    print(f"{name}: mu_N {mu:.2f}, mu_Ga {H_GAN - mu:.2f}, "
          f"mu_Mg {(H_MG3N2 - 2 * mu) / 3:.3f}, "
          f"E_f(neutral) {lowest_formation(mu, H_MG3N2):.3f} eV")
print(f"Slope from linear program: {slope_lp:.5f}")
print(f"Slope from grand-potential minimum: {slope_closed:.5f}")
print(f"Dissolved neutral fraction, Ga-rich: {x_poor:.3e}")
print(f"Dissolved neutral fraction, N-rich: {x_rich:.3e}")
print(f"Weak nitride H = {H_WEAK:.1f} eV: metal-cap slope {slope_metal:.4f},"
      f" nitride-cap slope {slope_weak_nitride:.4f}")
print(f"Per dissolved Mg: Mg3N2 used {nitride_used:.4f}, N {n_used:.4f}")
print(f"N taken up for 3 Mg plus 1 N vacancy: {abs(n_used_vacancy):.4f}")
print(f"Tenfold N2 pressure: mu_N rises {d_mu:.4f} eV")
print(f"  neutral E_f falls {d_mu / 3:.4f} eV")
print(f"  neutral Mg grows by factor {gain_neutral:.3f}")
print(f"  hole-balanced Mg- grows by factor {gain_holes:.3f}")
print(f"Mg- slope, E_f raised {SHIFT_INTRINSIC:.0f} eV (intrinsic): "
      f"{slope_intrinsic:.4f}, Mg-/(p+n) = {ratio_intrinsic:.1e}")
print(f"Mg- slope, E_f raised {SHIFT_MIXED:.0f} eV (mixed): "
      f"{slope_mixed:.4f}, formula {slope_mixed_formula:.4f}, "
      f"Mg-/(p+n) = {ratio_mixed:.3f}")
print(f"Mg- slope, hole-balanced: {slope_holes:.4f}")
print(f"Mg- slope, H+ balanced (H+ energy {HYDROGEN[0][1]:.1f} eV): "
      f"{slope_hydrogen:.4f}")
print(f"Mg- slope, vacancy-balanced (energy {MANY_VACANCIES[0][1]:.1f} eV): "
      f"{slope_vac_limit:.4f}")
print(f"Band densities: N_C {N_C:.3e}, N_V {N_V:.3e} cm^-3")
print(f"No vacancies, Ga-rich: E_F {ef:.3f} eV, E_f(Mg-) {e_charged:.3f} eV")
print(f"  holes {p:.3e}, electrons {n:.3e}, Mg- {acc:.3e} cm^-3")
for name, mu in (("Ga-rich", H_GAN), ("middle", MU_MID)):
    f, e, hp, en, a, d = solve_neutrality(mu, VACANCY)
    print(f"With vacancies, {name}: E_F {f:.3f} eV, E_f(Mg-) {e:.3f} eV")
    print(f"  holes {hp:.3e}, Mg- {a:.3e}, vacancies {d[0]:.3e} cm^-3")
    print(f"  Mg- slope: numeric {slope_numeric(mu, VACANCY):.4f}, "
          f"formula {slope_formula(mu, VACANCY):.4f}")
print("Neglected effects (Ga-rich, no vacancies):")
print(f"  hole degeneracy lowers p by {100 * degeneracy:.2f} %")
print(f"  neutral Mg with degeneracy factor 4: {neutral_mg:.2e} cm^-3")
print(f"  screening length {screen * 1e9:.2f} nm, "
      f"energy shift about {screen_shift:.3f} eV")
print(f"  vibrations, Einstein {THETA:.0f} K: {vib_atom:.3f} eV per atom")
print(f"  resulting E_f shift (1/3 atom): {vib_atom / 3:.3f} eV")
print(f"  10 % frequency mismatch in Mg3N2: {vib_mismatch:.3f} eV")
print(f"  GaN compression term, 1 to 10 bar: {compression:.1e} eV")
print(f"  N2 gas at 1 bar: mu_N = {mu_n_gas(1e5):.3f} eV from 0 K N2")
print("verified")
```

Printed output:

```
Temperature 1300 K, kT = 0.1120 eV
H(GaN) = -1.2 eV, H(Mg3N2) = -4.8 eV per formula
Swap energy D = 0.8 eV, acceptor level 0.2 eV
Gap 2.9 eV, masses: electron 0.2, hole 1.5 m_e
Ga site density 4.4e+22 cm^-3, permittivity 9
N vacancy 3+ energy, E_F=0, Ga-rich: -0.5 eV
Ga-rich: mu_N -1.20, mu_Ga 0.00, mu_Mg -0.800, E_f(neutral) 1.600 eV
middle: mu_N -0.60, mu_Ga -0.60, mu_Mg -1.200, E_f(neutral) 1.400 eV
N-rich: mu_N 0.00, mu_Ga -1.20, mu_Mg -1.600, E_f(neutral) 1.200 eV
Slope from linear program: -0.33333
Slope from grand-potential minimum: -0.33334
Dissolved neutral fraction, Ga-rich: 6.269e-07
Dissolved neutral fraction, N-rich: 2.228e-05
Weak nitride H = -2.0 eV: metal-cap slope -1.0000, nitride-cap slope -0.3333
Per dissolved Mg: Mg3N2 used 0.3333, N 0.3333
N taken up for 3 Mg plus 1 N vacancy: 0.0000
Tenfold N2 pressure: mu_N rises 0.1290 eV
  neutral E_f falls 0.0430 eV
  neutral Mg grows by factor 1.468
  hole-balanced Mg- grows by factor 1.211
Mg- slope, E_f raised 4 eV (intrinsic): -0.3333, Mg-/(p+n) = 6.2e-09
Mg- slope, E_f raised 2 eV (mixed): -0.2644, formula -0.2644, Mg-/(p+n) = 0.261
Mg- slope, hole-balanced: -0.1666
Mg- slope, H+ balanced (H+ energy -0.5 eV): -0.1667
Mg- slope, vacancy-balanced (energy -3.0 eV): -0.0000
Band densities: N_C 2.025e+19, N_V 4.159e+20 cm^-3
No vacancies, Ga-rich: E_F 0.639 eV, E_f(Mg-) 1.161 eV
  holes 1.386e+18, electrons 3.470e+10, Mg- 1.386e+18 cm^-3
With vacancies, Ga-rich: E_F 0.651 eV, E_f(Mg-) 1.149 eV
  holes 1.242e+18, Mg- 1.548e+18, vacancies 1.020e+17 cm^-3
  Mg- slope: numeric -0.1116, formula -0.1116
With vacancies, middle: E_F 0.539 eV, E_f(Mg-) 1.061 eV
  holes 3.368e+18, Mg- 3.397e+18, vacancies 9.652e+15 cm^-3
  Mg- slope: numeric -0.1636, formula -0.1638
Neglected effects (Ga-rich, no vacancies):
  hole degeneracy lowers p by 0.12 %
  neutral Mg with degeneracy factor 4: 1.10e+17 cm^-3
  screening length 4.48 nm, energy shift about 0.018 eV
  vibrations, Einstein 450 K: -0.355 eV per atom
  resulting E_f shift (1/3 atom): -0.118 eV
  10 % frequency mismatch in Mg3N2: 0.053 eV
  GaN compression term, 1 to 10 bar: 1.3e-04 eV
  N2 gas at 1 bar: mu_N = -1.387 eV from 0 K N2
verified
```
